# Penalty optimisation of minimum-energy crossings and the gap it leaves: a program that tests the result

```python
"""Residual gap of the Levine-Coe-Martinez penalty function.

F = (E1 + E2)/2 + sigma * D^2/(D + alpha),  D = E2 - E1 >= 0.
Linear two-mode cone: mean energy E_X + s.r, D = 2 sqrt((g x)^2 + (h y)^2).
Result under test, with tilt p = |(s_x/2g, s_y/2h)| and sigma > p:
    D* = alpha * ((1 - p/sigma)**(-1/2) - 1)  ->  alpha p/(2 sigma).
With a curved seam only the leading term alpha p/(2 sigma) carries over,
with p the norm of the Lagrange multipliers at the minimum-energy
crossing point (MECP).
Energies in hartree, lengths in bohr; sigma and p are dimensionless.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize, minimize_scalar, root

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
E_X, ALPHA = 0.20, 0.02
G, H = 0.10, 0.05
SLOPE = np.array([0.09, 0.06])
K, Z0, C_SEAM, D_SEAM = 0.10, 1.0, 0.02, 0.02


def make_cone(slope, h):
    """Linear cone: returns mean, its gradient, a, grad a, b, grad b."""
    def model(r):
        return (E_X + slope @ r, slope, G * r[0], np.array([G, 0.0]),
                h * r[1], np.array([0.0, h]))
    return model


def seam_model(r):
    """Three modes, curved mean energy, curved line of crossings."""
    x, y, z = r
    mean = E_X + SLOPE @ r[:2] + 0.5 * K * (x*x + y*y + (z - Z0)**2)
    dmean = np.array([SLOPE[0] + K*x, SLOPE[1] + K*y, K*(z - Z0)])
    return (mean, dmean, G*x + C_SEAM*z*z, np.array([G, 0.0, 2*C_SEAM*z]),
            H*y + D_SEAM*z, np.array([0.0, H, D_SEAM]))


def states(model, r):
    """Adiabatic energies and gradients from a diagonalization."""
    mean, dmean, a, da, b, db = model(r)
    energies, vectors = np.linalg.eigh(
        np.array([[mean + a, b], [b, mean - a]]))
    gradients = [dmean + (c[0]**2 - c[1]**2)*da + 2*c[0]*c[1]*db
                 for c in vectors.T]
    return energies, np.array(gradients)


def penalty(r, model, sigma):
    """Penalty function and gradient; no derivative coupling is used."""
    e, de = states(model, r)
    gap = e[1] - e[0]
    value = e.mean() + sigma * gap**2 / (gap + ALPHA)
    weight = sigma * (gap**2 + 2*ALPHA*gap) / (gap + ALPHA)**2
    return value, de.mean(axis=0) + weight * (de[1] - de[0])


def gap_at(model, r):
    e = states(model, r)[0]
    return e[1] - e[0]


def optimise(model, start, sigma):
    rough = minimize(penalty, start, args=(model, sigma), jac=True,
                     method="BFGS", options={"gtol": 1e-8})
    fine = root(lambda r: penalty(r, model, sigma)[1], rough.x, tol=1e-13)
    assert np.linalg.norm(penalty(fine.x, model, sigma)[1]) < 1e-9
    return fine.x


def gap_formula(p, sigma):
    return ALPHA * ((1 - p/sigma)**-0.5 - 1)


def tilt_from_gap(gap, sigma):
    return sigma * (1 - (ALPHA/(gap + ALPHA))**2)


def weight_for_gap(p, target):
    return p / (1 - (ALPHA/(target + ALPHA))**2)


cone = make_cone(SLOPE, H)
scale = 2 * np.array([G, H])
tilt_vector = SLOPE / scale
tilt = np.linalg.norm(tilt_vector)
downhill = -tilt_vector / tilt
print(f"cone: g={G:.2f}, h={H:.2f} hartree/bohr")
print(f"mean slopes: {SLOPE[0]:.2f}, {SLOPE[1]:.2f} hartree/bohr")
print(f"crossing energy {E_X:.2f} hartree; alpha {ALPHA:.2f} hartree")
print(f"tilt components {tilt_vector[0]:.4f}, {tilt_vector[1]:.4f}; "
      f"p={tilt:.4f} (dimensionless)")

# Analytic penalty gradient against differences of diagonalized energies.
for model, point in ((cone, np.array([0.13, -0.21])),
                     (seam_model, np.array([0.13, -0.21, 0.7]))):
    step = 1e-5
    numerical = [(penalty(point + step*d, model, 4.0)[0]
                  - penalty(point - step*d, model, 4.0)[0]) / (2*step)
                 for d in np.eye(len(point))]
    assert np.allclose(numerical, penalty(point, model, 4.0)[1], atol=1e-8)

# Near the apex the state-gradient difference jumps, the penalty does not.
near = np.array([1e-8, 0.0])
jump = []
for point in (near, -near):
    de = states(cone, point)[1]
    jump.append(de[1] - de[0])
    assert np.allclose(penalty(point, cone, 4.0)[1], SLOPE, atol=1e-6)
jump_size = np.linalg.norm(jump[0] - jump[1])
assert jump_size > 0.1
print(f"jump of gradient difference across apex: {jump_size:.4f} hartree/bohr")

# Numerical optimisation against the closed formulas.
print("Two-mode cone, energies in hartree:")
print("sigma  gap(optimised) gap(formula) gap(leading) mean-E_X")
position = np.array([0.5, -0.4])
found = {}
for sigma in (1.0, 2.0, 4.0, 8.0, 16.0, 32.0):
    position = optimise(cone, position, sigma)
    gap = gap_at(cone, position)
    predicted = gap_formula(tilt, sigma)
    assert abs(gap/predicted - 1) < 1e-6
    assert np.allclose(position*scale, predicted*downhill, atol=1e-8)
    mean_shift = states(cone, position)[0].mean() - E_X
    assert abs(mean_shift + tilt*predicted) < 1e-9
    q = np.sqrt(1 - tilt/sigma)
    penalty_shift = penalty(position, cone, sigma)[0] - E_X
    assert abs(penalty_shift + sigma*ALPHA*(1-q)**2) < 1e-10
    found[sigma] = (position.copy(), gap, penalty_shift)
    print(f"{sigma:4.0f}   {gap:.8f}     {predicted:.8f}   "
          f"{ALPHA*tilt/(2*sigma):.8f}   {mean_shift:.8f}")
ratio = found[32.0][1] * 2*32.0 / (ALPHA*tilt)
second_order = (ratio - 1) * 32.0 / tilt
assert abs(second_order - 0.75) < 0.02
print(f"second-order coefficient at sigma=32: {second_order:.4f} (limit 3/4)")
print(f"gap at sigma=32: {found[32.0][1]*HARTREE_EV:.5f} eV")

# Curvatures in coordinates whose length is the gap.
sigma = 4.0
r4, gap4, shift4 = found[sigma]
step = 1e-6
hessian = np.array([
    (penalty((r4*scale + step*d)/scale, cone, sigma)[1]
     - penalty((r4*scale - step*d)/scale, cone, sigma)[1]) / scale / (2*step)
    for d in np.eye(2)])
across = np.array([-downhill[1], downhill[0]])
radial = downhill @ hessian @ downhill
tangential = across @ hessian @ across
q = np.sqrt(1 - tilt/sigma)
assert abs(radial / (2*sigma*q**3/ALPHA) - 1) < 1e-5
assert abs(tangential * gap4 / tilt - 1) < 1e-5
assert abs(downhill @ hessian @ across) < 1e-3
print(f"sigma=4 minimum: x={r4[0]:.6f}, y={r4[1]:.6f} bohr")
print(f"sigma=4: F-E_X={shift4:.8f} hartree")
print(f"sigma=4 curvatures: radial {radial:.2f}, "
      f"tangential {tangential:.2f} 1/hartree")

# Weights at and below the threshold sigma = p.
def far_value(gap, weight):
    return penalty(gap*downhill/scale, cone, weight)[0] - E_X

low_sigma = 0.70
low_slope = (far_value(1000., low_sigma) - far_value(100., low_sigma)) / 900
assert abs(low_slope - (low_sigma - tilt)) < 1e-6
limit_value = far_value(1000., tilt)
assert abs(limit_value + tilt*ALPHA) < 1e-6
assert far_value(1000., tilt) < far_value(100., tilt) < far_value(10., tilt)
print(f"sigma={low_sigma:.2f}: far slope dF/dD={low_slope:.4f} (no minimum)")
print(f"sigma=p: F-E_X far away={limit_value:.6f} hartree")

# Peaked and sloped cones: lowest upper-state energy on a small gap circle.
angles = np.linspace(0, 2*np.pi, 7201)
circle_gap = 0.001
for factor in (0.5, 1.0):
    test_cone = make_cone(factor*SLOPE, H)
    lowest = min(states(test_cone, circle_gap*np.array([np.cos(t), np.sin(t)])
                        / scale)[0][1] for t in angles) - E_X
    assert abs(lowest - circle_gap*(0.5 - factor*tilt)) < 1e-8
    print(f"p={factor*tilt:.4f}: lowest upper energy-E_X at gap "
          f"{circle_gap:.3f}: {lowest:.7f} hartree")

# Without coupling the crossing is a line, and F falls along it.
uncoupled = make_cone(SLOPE, 0.0)
line = [np.array([0.0, y]) for y in (0.0, -1.0, -10.0)]
assert max(gap_at(uncoupled, r) for r in line) < 1e-14
line_values = [penalty(r, uncoupled, 32.0)[0] for r in line]
assert line_values[0] > line_values[1] > line_values[2]
print(f"no coupling, sigma=32: F changes by "
      f"{line_values[1]-line_values[0]:.4f} hartree for y=0 to -1 bohr")

# One optimised gap predicts the weight needed for a chosen gap.
target = 1e-4
estimate = tilt_from_gap(found[2.0][1], 2.0)
needed = weight_for_gap(estimate, target)
reached = gap_at(cone, optimise(cone, found[32.0][0], needed))
assert abs(reached/target - 1) < 1e-5
print(f"target gap {target:.6f} hartree: p from sigma=2 is {estimate:.4f}")
print(f"predicted sigma {needed:.3f}; gap reached {reached:.8f} hartree")

# Three modes: reference MECP from direct minimisation along the seam.
def seam_point(z):
    return np.array([-C_SEAM*z*z/G, -D_SEAM*z/H, z])

best = minimize_scalar(lambda z: seam_model(seam_point(z))[0],
                       bracket=(0.5, 2.0), tol=1e-10)
mecp = seam_point(best.x)
mean, dmean, a, da, b, db = seam_model(mecp)
assert gap_at(seam_model, mecp) < 1e-14
constraints = 2 * np.column_stack([da, db])
multipliers = np.linalg.lstsq(constraints, -dmean, rcond=None)[0]
assert np.linalg.norm(constraints @ multipliers + dmean) < 1e-7
strength = np.linalg.norm(multipliers)
print(f"Three modes: k={K:.2f} hartree/bohr^2, z0={Z0:.1f} bohr")
print(f"a=g x+c z^2, b=h y+d z: c={C_SEAM:.2f} hartree/bohr^2, "
      f"d={D_SEAM:.2f} hartree/bohr")
print(f"MECP x,y,z: {mecp[0]:.6f}, {mecp[1]:.6f}, {mecp[2]:.6f} bohr")
print(f"MECP energy {mean:.8f} hartree; multiplier norm {strength:.6f}")
print("sigma  gap/hartree  leading/hartree  distance/bohr")
position = np.array([0.2, 0.2, 0.5])
records = {}
for sigma in (2.0, 4.0, 8.0, 16.0, 32.0, 64.0):
    position = optimise(seam_model, position, sigma)
    gap = gap_at(seam_model, position)
    leading = ALPHA*strength/(2*sigma)
    distance = np.linalg.norm(position - mecp)
    records[sigma] = (gap, gap/leading - 1, distance)
    print(f"{sigma:4.0f}   {gap:.8f}   {leading:.8f}       {distance:.7f}")
for sigma in (16.0, 32.0):
    assert 1.9 < records[sigma][1] / records[2*sigma][1] < 2.1
    assert 1.9 < records[sigma][2] / records[2*sigma][2] < 2.1
assert abs(records[64.0][1]) < 0.01

estimate = tilt_from_gap(records[2.0][0], 2.0)
needed = weight_for_gap(estimate, target)
final = optimise(seam_model, position, needed)
reached = gap_at(seam_model, final)
assert abs(reached/target - 1) < 0.10
print(f"three-mode p from sigma=2: {estimate:.6f}; "
      f"predicted sigma {needed:.3f}")
print(f"gap reached {reached:.8f} hartree; "
      f"MECP distance {np.linalg.norm(final-mecp):.7f} bohr")
print("no test failed")
```

It prints:

```
cone: g=0.10, h=0.05 hartree/bohr
mean slopes: 0.09, 0.06 hartree/bohr
crossing energy 0.20 hartree; alpha 0.02 hartree
tilt components 0.4500, 0.6000; p=0.7500 (dimensionless)
jump of gradient difference across apex: 0.4000 hartree/bohr
Two-mode cone, energies in hartree:
sigma  gap(optimised) gap(formula) gap(leading) mean-E_X
   1   0.02000000     0.02000000   0.00750000   -0.01500000
   2   0.00529822     0.00529822   0.00375000   -0.00397367
   4   0.00218801     0.00218801   0.00187500   -0.00164101
   8   0.00100903     0.00100903   0.00093750   -0.00075677
  16   0.00048590     0.00048590   0.00046875   -0.00036443
  32   0.00023858     0.00023858   0.00023437   -0.00017893
second-order coefficient at sigma=32: 0.7650 (limit 3/4)
gap at sigma=32: 0.00649 eV
sigma=4 minimum: x=-0.006564, y=-0.017504 bohr
sigma=4: F-E_X=-0.00077795 hartree
sigma=4 curvatures: radial 292.95, tangential 342.78 1/hartree
sigma=0.70: far slope dF/dD=-0.0500 (no minimum)
sigma=p: F-E_X far away=-0.015000 hartree
p=0.3750: lowest upper energy-E_X at gap 0.001: 0.0001250 hartree
p=0.7500: lowest upper energy-E_X at gap 0.001: -0.0002500 hartree
no coupling, sigma=32: F changes by -0.0600 hartree for y=0 to -1 bohr
target gap 0.000100 hartree: p from sigma=2 is 0.7500
predicted sigma 75.563; gap reached 0.00010000 hartree
Three modes: k=0.10 hartree/bohr^2, z0=1.0 bohr
a=g x+c z^2, b=h y+d z: c=0.02 hartree/bohr^2, d=0.02 hartree/bohr
MECP x,y,z: -0.348481, -0.528001, 1.320002 bohr
MECP energy 0.16208792 hartree; multiplier norm 0.285004
sigma  gap/hartree  leading/hartree  distance/bohr
   2   0.00157882   0.00142502       0.0072618
   4   0.00074895   0.00071251       0.0034485
   8   0.00036513   0.00035625       0.0016821
  16   0.00018032   0.00017813       0.0008309
  32   0.00008961   0.00008906       0.0004130
  64   0.00004467   0.00004453       0.0002059
three-mode p from sigma=2: 0.281954; predicted sigma 28.407
gap reached 0.00010102 hartree; MECP distance 0.0004655 bohr
no test failed
```
